# Why vacuum-induced dipoles attract: the Casimir-Polder potential from correlated fields: a numerical check

```python
"""
Result under test: the Casimir-Polder energy of two ground-state molecules,
  U(R) = -1/(pi R^6) * integral_0^inf dxi alphaA(i xi) alphaB(i xi)
         * exp(-2x) (x^4 + 2x^3 + 5x^2 + 6x + 3),   x = xi R / c,
follows from dipoles driven by the correlated vacuum field and coupled by the
retarded dipole tensor G.  Atomic units, 4 pi eps0 = 1, time factor exp(-i w t).
  R      distance; the axis of the pair is z
  G      field at one molecule per unit dipole at the other (diagonal: x, y, z)
  alpha  isotropic polarizability of one oscillator, given as (alpha0, w0)
  c      speed of light (some tests use c = 1 and model oscillators)
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq

HARTREE_EV = constants.physical_constants["Hartree energy in eV"][0]
BOHR_ANG = constants.physical_constants["Bohr radius"][0] * 1e10
C_AU = 1.0 / constants.fine_structure
WEIGHTS = (2, 1)      # two transverse components, one axial component


def tensor(w, R, c):
    """Transverse and axial components of the retarded dipole tensor."""
    k = w / c
    phase = np.exp(1j * k * R)
    return (phase * (k**2 / R + 1j * k / R**2 - 1 / R**3),
            2 * phase * (1 / R**3 - 1j * k / R**2))


def tensor_slope(w, R, c):
    """Derivatives of the two components with respect to R."""
    k = w / c
    phase = np.exp(1j * k * R)
    across, along = tensor(w, R, c)
    return (1j * k * across
            + phase * (-k**2 / R**2 - 2j * k / R**3 + 3 / R**4),
            1j * k * along + 2 * phase * (2j * k / R**3 - 3 / R**4))


def trace_square(w, R, c):
    return sum(n * g**2 for n, g in zip(WEIGHTS, tensor(w, R, c)))


def alpha_lossless(w, mol):
    a0, w0 = mol
    return a0 * w0**2 / (w0**2 - w**2)


def alpha_damped(w, mol, c):
    a0, w0 = mol
    return a0 * w0**2 / (w0**2 - w**2 - 2j / 3 * a0 * w0**2 * (w / c)**3)


def casimir_polder(R, A, B, c):
    scale = min(A[1], B[1], c / R)

    def integrand(t):
        xi = t * scale
        x = xi * R / c
        poly = x**4 + 2 * x**3 + 5 * x**2 + 6 * x + 3
        shape = 1 / ((1 + (xi / A[1])**2) * (1 + (xi / B[1])**2))
        return shape * np.exp(-2 * x) * poly

    value = quad(integrand, 0, np.inf, epsabs=0, epsrel=1e-10, limit=400)[0]
    return -A[0] * B[0] * scale * value / (np.pi * R**6)


def london(R, A, B):
    return -1.5 * A[0] * B[0] * A[1] * B[1] / ((A[1] + B[1]) * R**6)


def far_law(R, A, B, c):
    return -23 * c * A[0] * B[0] / (4 * np.pi * R**7)


# --- Tensor: finite differences of the outgoing spherical wave -------------
k_test, R_test, step = 1.3, 1.7, 1e-3


def wave(x, z):
    r = np.hypot(x, z)
    return np.exp(1j * k_test * r) / r


centre = wave(0, R_test)
second_x = (wave(step, R_test) - 2 * centre + wave(-step, R_test)) / step**2
second_z = (wave(0, R_test + step) - 2 * centre
            + wave(0, R_test - step)) / step**2
g_across, g_along = tensor(k_test, R_test, 1.0)
assert abs(second_x + k_test**2 * centre - g_across) < 1e-5
assert abs(second_z + k_test**2 * centre - g_along) < 1e-5

# --- Vacuum correlation: explicit sum over directions and polarizations ----
nodes, node_weights = np.polynomial.legendre.leggauss(40)
azimuths = 2 * np.pi * np.arange(8) / 8
average = np.zeros((3, 3), dtype=complex)
for u, wt in zip(nodes, node_weights):
    s = np.sqrt(1 - u**2)
    for phi in azimuths:
        e1 = np.array([u * np.cos(phi), u * np.sin(phi), -s])
        e2 = np.array([-np.sin(phi), np.cos(phi), 0.0])
        average += (wt / 2 / 8 * np.exp(1j * k_test * R_test * u)
                    * (np.outer(e1, e1) + np.outer(e2, e2)))
expected = np.diag([g_across.imag, g_across.imag, g_along.imag]) / k_test**3
assert np.allclose(average, expected, atol=1e-12)

# --- Real-frequency integrals with a convergence factor, c = R = 1 ---------
dk = 0.02
k_grid = np.arange(1, 150001) * dk
grid_across, grid_along = tensor(k_grid, 1.0, 1.0)


def convergent_integral(values):
    """Remove the quadratic error of the factor exp(-eta k)."""
    fine, coarse = [dk * np.sum(values * np.exp(-eta * k_grid))
                    for eta in (0.02, 0.04)]
    return (4 * fine - coarse) / 3


corr_across = convergent_integral(grid_across.imag) / np.pi
corr_along = convergent_integral(grid_along.imag) / np.pi
assert abs(corr_across + 4 / np.pi) < 2e-4
assert abs(corr_along - 4 / np.pi) < 2e-4
static_tensor = tensor(0.0, 1.0, 1.0)
instant_coef = -(2 * corr_across * static_tensor[0].real
                 + corr_along * static_tensor[1].real)
retarded_coef = -convergent_integral(
    2 * grid_across.imag * grid_across.real
    + grid_along.imag * grid_along.real) / np.pi
assert abs(instant_coef + 16 / np.pi) < 1e-3
assert abs(retarded_coef + 23 / (4 * np.pi)) < 1e-3


def band_sign(x):
    return trace_square(x, 1.0, 1.0).imag


scan = np.arange(0.3, 8.0, 0.05)
signs = np.sign([band_sign(x) for x in scan])
flip = np.nonzero(signs[1:] != signs[:-1])[0][0]
first_zero = brentq(band_sign, scan[flip], scan[flip + 1])
assert signs[0] > 0 and band_sign(first_zero + 0.1) < 0

# --- Force on damped dipoles driven only by the vacuum, c = 1 --------------
test_A, test_B, test_R = (1e-3, 1.0), (1e-3, 1.4), 2.0


def driven_force(w):
    """Force spectrum on A from the solved dipoles and field covariances."""
    a, b = alpha_damped(w, test_A, 1.0), alpha_damped(w, test_B, 1.0)
    same_point = 2 / 3 * w**3
    total = 0.0
    for n, g, h in zip(WEIGHTS, tensor(w, test_R, 1.0),
                       tensor_slope(w, test_R, 1.0)):
        response = np.linalg.solve(np.array([[1, -a * g], [-b * g, 1]]),
                                   np.diag([a, b]))
        field_cov = np.array([[same_point, g.imag], [g.imag, same_point]])
        dipole_cov = response @ field_cov @ response.conj().T
        free_part = np.conj(response[0, 1]) * h.imag
        total += n * (free_part + h * dipole_cov[1, 0]).real
    return total / np.pi


def closed_force(w):
    """Complex function whose imaginary part is the force spectrum."""
    ab = alpha_damped(w, test_A, 1.0) * alpha_damped(w, test_B, 1.0)
    return sum(n * ab * g * h / (1 - ab * g**2)
               for n, g, h in zip(WEIGHTS, tensor(w, test_R, 1.0),
                                  tensor_slope(w, test_R, 1.0))) / np.pi


for w in (0.3, 0.8, 1.0, 1.0003, 1.2, 1.4, 3.0):
    assert np.isclose(driven_force(w), closed_force(w).imag,
                      rtol=1e-7, atol=1e-16)

h_R = 1e-3
cp_force = -(casimir_polder(test_R + h_R, test_A, test_B, 1.0)
             - casimir_polder(test_R - h_R, test_A, test_B, 1.0)) / (2 * h_R)
w_top = 4.0
real_axis = quad(driven_force, 0, w_top, limit=500,
                 points=[0.99, 1.0, 1.01, 1.39, 1.4, 1.41],
                 epsabs=1e-5 * abs(cp_force), epsrel=1e-7)[0]
# Above all resonances the path may turn upward, where the wave decays.
upper_tail = quad(lambda s: closed_force(w_top + 1j * s).real, 0, 20,
                  epsabs=1e-6 * abs(cp_force), limit=400)[0]
vacuum_force = real_axis + upper_tail
# The finite linewidth of the model changes the force by about 2e-4 of its value.
assert abs(vacuum_force / cp_force - 1) < 1e-2
assert vacuum_force < 0

# --- Worked example --------------------------------------------------------
vol_A, vol_B, energy_A, energy_B = 1.5, 3.0, 10.0, 7.0
mol_A = (vol_A / BOHR_ANG**3, energy_A / HARTREE_EV)
mol_B = (vol_B / BOHR_ANG**3, energy_B / HARTREE_EV)


def short_rule(R, A, B, c):
    """Real polarizabilities, principal values at both resonances."""
    top = 2 * max(A[1], B[1])

    def scaled(w):
        return R**6 * trace_square(w, R, c)

    def principal(w0):
        return quad(lambda w: -scaled(w).imag / (w + w0), 0, top,
                    weight="cauchy", wvar=w0, epsabs=1e-12,
                    epsrel=1e-10, limit=500)[0]

    strength = A[0] * B[0] * A[1]**2 * B[1]**2
    below = (principal(A[1]) - principal(B[1])) / (B[1]**2 - A[1]**2)

    def tail(t):
        w = top + 1j * t * c / R
        return (scaled(w) / ((A[1]**2 - w**2) * (B[1]**2 - w**2))).real

    split = min(1.0, 5 * top * R / c)
    above = (quad(tail, 0, split, epsabs=1e-13, epsrel=1e-11, limit=400)[0]
             + quad(tail, split, 40, epsabs=1e-13, epsrel=1e-11,
                    limit=400)[0]) * c / R
    return -strength * (below + above) / (2 * np.pi * R**6)


def resonant_part(R, A, B, c):
    return -0.25 * sum(
        p[0] * p[1] * alpha_lossless(p[1], q) * trace_square(p[1], R, c).real
        for p, q in ((A, B), (B, A)))


split_rows = []
for R_ang in (10, 100, 300, 1000):
    R = R_ang / BOHR_ANG
    full = casimir_polder(R, mol_A, mol_B, C_AU)
    direct = short_rule(R, mol_A, mol_B, C_AU)
    resonant = resonant_part(R, mol_A, mol_B, C_AU)
    assert abs(direct + resonant - full) < 1e-4 * abs(full)
    split_rows.append((R_ang, direct * HARTREE_EV, resonant * HARTREE_EV,
                       full * HARTREE_EV))

# Near zone: zero-point energy of the coupled oscillators.
R_near = 10 / BOHR_ANG
mode_shift = 0.0
for n, g in zip(WEIGHTS, (-1 / R_near**3, 2 / R_near**3)):
    coupling = -np.sqrt(mol_A[0] * mol_B[0]) * mol_A[1] * mol_B[1] * g
    squares = np.linalg.eigvalsh([[mol_A[1]**2, coupling],
                                  [coupling, mol_B[1]**2]])
    mode_shift += n * 0.5 * (np.sqrt(squares).sum() - mol_A[1] - mol_B[1])
assert abs(mode_shift / london(R_near, mol_A, mol_B) - 1) < 1e-3

# Formal limits of the full formula, far outside the tabulated crossover.
R_small, R_large = 1 / BOHR_ANG, 1e5 / BOHR_ANG
assert abs(casimir_polder(R_small, mol_A, mol_B, C_AU)
           / london(R_small, mol_A, mol_B) - 1) < 1e-3
assert abs(casimir_polder(R_large, mol_A, mol_B, C_AU)
           / far_law(R_large, mol_A, mol_B, C_AU) - 1) < 1e-3

energy_rows = []
for R_ang in (10, 100, 300, 1000, 10000, 100000):
    R = R_ang / BOHR_ANG
    full = casimir_polder(R, mol_A, mol_B, C_AU)
    ratio = (casimir_polder(R * 1.001, mol_A, mol_B, C_AU)
             / casimir_polder(R / 1.001, mol_A, mol_B, C_AU))
    power = -np.log(ratio) / (2 * np.log(1.001))
    assert full < 0 and 5.99 < power < 7.01
    energy_rows.append((R_ang, full * HARTREE_EV,
                        london(R, mol_A, mol_B) * HARTREE_EV,
                        far_law(R, mol_A, mol_B, C_AU) * HARTREE_EV, power))

print("VACUUM CORRELATION AND FAR-ZONE COEFFICIENTS")
print(f"axial correlation, units c/R^4: {corr_along:.3f}")
print(f"transverse correlation, units c/R^4: {corr_across:.3f}")
print(f"static-tensor energy, units c aA aB/R^7: {instant_coef:.3f}")
print(f"retarded-tensor energy, units c aA aB/R^7: {retarded_coef:.3f}")
print(f"static/retarded ratio: {instant_coef / retarded_coef:.3f}")
print(f"first sign change of band energy, kR: {first_zero:.3f}")
print("DRIVEN-DIPOLE FORCE TEST (c = 1, model units)")
print(f"alpha0 of A and B: {test_A[0]:.4f}, {test_B[0]:.4f}")
print(f"frequencies: {test_A[1]:.1f}, {test_B[1]:.1f}; R: {test_R:.1f}")
print(f"force from vacuum-driven dipoles: {vacuum_force:.4e}")
print(f"force from Casimir-Polder energy: {cp_force:.4e}")
print(f"ratio of the two forces: {vacuum_force / cp_force:.5f}")
print("WORKED EXAMPLE: INPUTS")
print(f"polarizability volumes A, B: {vol_A:.1f}, {vol_B:.1f} angstrom^3")
print(f"transition energies A, B: {energy_A:.1f}, {energy_B:.1f} eV")
print(f"speed of light: {C_AU:.3f} atomic units")
print(f"c/w_A: {C_AU / mol_A[1] * BOHR_ANG:.1f} angstrom")
print(f"c/w_B: {C_AU / mol_B[1] * BOHR_ANG:.1f} angstrom")
print(f"normal-mode shift at 10 angstrom: {mode_shift * HARTREE_EV:.5e} eV")
print("ENERGIES: R/angstrom, full/eV, London/eV, far law/eV, local power")
for row in energy_rows:
    print("{:7d} {:12.4e} {:12.4e} {:12.4e} {:7.3f}".format(*row))
print("SPLIT: R/angstrom, short rule/eV, resonant part/eV, full/eV")
for row in split_rows:
    print("{:7d} {:13.5e} {:13.5e} {:13.5e}".format(*row))
print("ALL CHECKS PASSED")
```

Running it gives:

```
VACUUM CORRELATION AND FAR-ZONE COEFFICIENTS
axial correlation, units c/R^4: 1.273
transverse correlation, units c/R^4: -1.273
static-tensor energy, units c aA aB/R^7: -5.093
retarded-tensor energy, units c aA aB/R^7: -1.830
static/retarded ratio: 2.783
first sign change of band energy, kR: 1.845
DRIVEN-DIPOLE FORCE TEST (c = 1, model units)
alpha0 of A and B: 0.0010, 0.0010
frequencies: 1.0, 1.4; R: 2.0
force from vacuum-driven dipoles: -2.9107e-08
force from Casimir-Polder energy: -2.9100e-08
ratio of the two forces: 1.00023
WORKED EXAMPLE: INPUTS
polarizability volumes A, B: 1.5, 3.0 angstrom^3
transition energies A, B: 10.0, 7.0 eV
speed of light: 137.036 atomic units
c/w_A: 197.3 angstrom
c/w_B: 281.9 angstrom
normal-mode shift at 10 angstrom: -2.77942e-05 eV
ENERGIES: R/angstrom, full/eV, London/eV, far law/eV, local power
     10  -2.7778e-05  -2.7794e-05  -1.6252e-03   6.001
    100  -2.6765e-11  -2.7794e-11  -1.6252e-10   6.062
    300  -3.1375e-14  -3.8126e-14  -7.4314e-14   6.260
   1000  -1.3067e-17  -2.7794e-17  -1.6252e-17   6.684
  10000  -1.6199e-24  -2.7794e-23  -1.6252e-24   6.993
 100000  -1.6252e-31  -2.7794e-29  -1.6252e-31   7.000
SPLIT: R/angstrom, short rule/eV, resonant part/eV, full/eV
     10  -1.07989e-09  -2.77774e-05  -2.77784e-05
    100  -1.20440e-12  -2.55610e-11  -2.67655e-11
    300   4.13430e-14  -7.27180e-14  -3.13751e-14
   1000   6.06582e-15  -6.07889e-15  -1.30666e-17
ALL CHECKS PASSED
```
